# Why a Thin Electrode Edge Keeps Its Inverse-Square-Root Field

## One dielectric, then two

Take a conducting sheet of zero thickness that fills half of the plane $y=0$ and ends at a straight edge. Let everything around it be one uniform dielectric. Use polar coordinates about the edge: $r$ is the distance from it, $\theta=0$ points away from the metal in the plane of the sheet, and $\theta=\pm\pi$ are the upper and lower metal faces. Measure the potential $\phi$ from that of the metal. The function

$$\phi=K\,r^{1/2}\cos(\theta/2)$$

vanishes on both faces, because $\cos(\pm\pi/2)=0$. It also obeys Laplace's equation, because it is $K$ times the real part of $(x+iy)^{1/2}$. Its field components are

$$E_r=-\frac{\partial\phi}{\partial r}=-\frac{K}{2\sqrt r}\cos\frac\theta2,\qquad
E_\theta=-\frac1r\frac{\partial\phi}{\partial\theta}=\frac{K}{2\sqrt r}\sin\frac\theta2 .$$

Squaring and adding gives $|E|=|K|/(2\sqrt r)$ in every direction.

On the bare half of the plane, $\theta=0$, the component $E_\theta$ is zero: the field runs along the plane and does not cross it. Now replace the material below the plane by another dielectric. An uncharged interface makes two demands. The tangential field must be continuous, and it is, since $\phi$ has not been changed. The normal displacement must be continuous, and it is zero on both sides whatever the permittivities. The old solution is therefore still a solution.

The permittivity ratio could enter only through the matching of normal displacement, and this field has none to match. It remains to show that no stronger singularity appears, and to find where the permittivities do act.

## The complete set of edge fields

Let the permittivity be $\varepsilon_1$ above the plane and $\varepsilon_2$ below it, both positive. The materials are linear, and for now there is no free charge outside the metal. Close to the edge, seek $\phi=r^\lambda f(\theta)$. Laplace's equation in each material gives $f''+\lambda^2f=0$. The solutions that vanish on the metal are

$$f=A\sin\lambda(\pi-\theta)\ \ (\theta>0),\qquad f=B\sin\lambda(\pi+\theta)\ \ (\theta<0).$$

The field varies as $r^{\lambda-1}$, so the energy per unit length of edge within radius $R$ is proportional to

$$\int_0^R r^{2\lambda-2}\,r\,dr=\int_0^R r^{2\lambda-1}\,dr ,$$

which is finite only for $\lambda>0$. This condition removes the negative exponents.

Continuity of $\phi$ at $\theta=0$ requires

$$(A-B)\sin\pi\lambda=0 .$$

For the displacement, the slopes are $f'(0^+)=-\lambda A\cos\pi\lambda$ and $f'(0^-)=+\lambda B\cos\pi\lambda$. Setting $\varepsilon_1f'(0^+)=\varepsilon_2f'(0^-)$ and dividing by $-\lambda$ gives

$$(\varepsilon_1A+\varepsilon_2B)\cos\pi\lambda=0 .$$

These are two linear equations for $A$ and $B$. A nonzero solution exists when their determinant vanishes:

$$(\varepsilon_1+\varepsilon_2)\sin\pi\lambda\cos\pi\lambda=0 .$$

The permittivities enter as a positive common factor, which cannot vanish. Hence $\lambda=\tfrac12,1,\tfrac32,2,\dots$ for every ratio, and the smallest exponent is $\tfrac12$.

The two families divide the work between them.

- **Half-integer modes.** Here $\cos\pi\lambda=0$ and $\sin\pi\lambda\neq0$, so $A=B$. The potential is the same above and below, and no field crosses the interface. For $\lambda=\tfrac12$ both expressions reduce to $\cos(\theta/2)$.
- **Integer modes.** Here $\sin\pi\lambda=0$, so $\varepsilon_1A=-\varepsilon_2B$. For $\lambda=1$ the potential is $Ay$ above and $(\varepsilon_1/\varepsilon_2)Ay$ below. This is a uniform normal displacement, with a field that jumps in the ratio of the permittivities.

The dielectric contrast thus appears in the shape of a bounded field, one half-power of $r$ weaker than the singular one. The general edge potential is a sum of these modes, and its leading field is $|K|/(2\sqrt r)$ unless the surroundings happen to make $K=0$.

The charge on the metal does feel the contrast. At $\theta=\pi$ the singular mode has $E_y=-K/(2\sqrt r)$; at $\theta=-\pi$ it has $E_y=+K/(2\sqrt r)$. With the outward normals $+\hat y$ and $-\hat y$, the face charges are

$$\sigma_{\rm top}=-\frac{\varepsilon_1K}{2\sqrt r},\qquad \sigma_{\rm bottom}=-\frac{\varepsilon_2K}{2\sqrt r}.$$

The metal supplies more charge to the face with the larger permittivity, in just the proportion that makes the two fields equal.

## Contribution of the angles

The cancellation came from the two dielectrics filling equal angles. To see this, let them fill angles $\alpha_1$ and $\alpha_2$ between the interface and the metal. Replacing $\pi$ by these angles in the two matching conditions gives

$$A\sin\lambda\alpha_1=B\sin\lambda\alpha_2,\qquad
\varepsilon_1A\cos\lambda\alpha_1+\varepsilon_2B\cos\lambda\alpha_2=0,$$

and the determinant condition becomes

$$\varepsilon_1\cos\lambda\alpha_1\sin\lambda\alpha_2+\varepsilon_2\sin\lambda\alpha_1\cos\lambda\alpha_2=0 .$$

If $\alpha_1=\alpha_2=\alpha$, this is $\tfrac12(\varepsilon_1+\varepsilon_2)\sin2\lambda\alpha=0$, so the lowest exponent is $\lambda=\pi/(2\alpha)$ for any ratio. The thin sheet in the interface plane has $\alpha=\pi$.

**A square metal edge** resting on the interface, with its side wall in material 1, has $\alpha_1=\pi/2$ and $\alpha_2=\pi$. Write $\mu=\pi\lambda/2$ and use $\sin2\mu=2\sin\mu\cos\mu$:

$$\sin\mu\,[\,2\varepsilon_1\cos^2\mu+\varepsilon_2\cos2\mu\,]=0 .$$

The factor $\sin\mu$ first vanishes at $\lambda=2$. The bracket has a lower root. With $2\cos^2\mu=1+\cos2\mu$ it gives

$$\cos\pi\lambda=-\frac{\varepsilon_1}{\varepsilon_1+\varepsilon_2}.$$

Now the ratio matters. The exponent is $\tfrac23$ for equal permittivities. It tends to $\tfrac12$ when $\varepsilon_1\ll\varepsilon_2$, and to 1, where the singularity disappears, when $\varepsilon_1\gg\varepsilon_2$.

**A thin sheet with the interface leaving its edge at a right angle** has $\alpha_1=\pi/2$ and $\alpha_2=3\pi/2$. With $\sin3\mu=\sin\mu(2\cos2\mu+1)$ and $\cos3\mu=\cos\mu(2\cos2\mu-1)$, the condition becomes

$$\sin\mu\cos\mu\,[\,\varepsilon_1(2\cos2\mu+1)+\varepsilon_2(2\cos2\mu-1)\,]=0,$$

so the lowest root obeys

$$\cos\pi\lambda=\frac{\varepsilon_2-\varepsilon_1}{2(\varepsilon_1+\varepsilon_2)} .$$

For $\varepsilon_1/\varepsilon_2=20$ this is $\lambda=0.649$; for $0.05$ it is $0.351$, a stronger singularity than the usual one. A thin edge alone is not enough: the interface must also continue the plane of the metal.

## Contribution of the distant geometry

The local analysis leaves $K$ free. Two coplanar electrodes at $+V/2$ and $-V/2$, separated by a gap $L=2a$, fix it. Put $x=0$ at mid-gap, with the positive electrode at $x>a$, and define $u,v$ by

$$x+iy=a\sin(u+iv),\quad x=a\sin u\cosh v,\quad y=a\cos u\sinh v .$$

The electrodes are $u=\pm\pi/2$ and the gap is $v=0$. The harmonic function $\phi=Vu/\pi$ has the right electrode values. Changing $v$ to $-v$ reverses $y$ and leaves $u$ alone, so $\phi$ is even in $y$ and no field crosses the gap. It therefore solves the two-dielectric problem as well. On the gap $\phi=(V/\pi)\arcsin(x/a)$, and

$$|E|=\frac{V}{\pi\sqrt{a^2-x^2}}=\frac{V}{\pi\sqrt{r(L-r)}}\;\longrightarrow\;\frac{V}{\pi\sqrt{Lr}}\quad(r\ll L),$$

where $x=a-r$ was used. Comparison with $|K|/(2\sqrt r)$ gives $|K|=2V/(\pi\sqrt L)$. In this layout even the amplitude is free of the permittivities, because the whole arrangement is mirror-symmetric about the interface.

A back plate removes that symmetry. Place one at depth $0.565a$, held at the mid-potential, and solve for the potential numerically by balancing flux over small cells that become finer towards the edge. With relative permittivities 10 above and 1 below, $|K|=0.48\,V/\sqrt a$. Exchanging the materials gives $0.73\,V/\sqrt a$, about 1.5 times as much. The fitted exponents of the potential are 0.5002 and 0.4998. The permittivities have changed the strength of the singularity and left its power alone.

## Contribution of charge and anisotropy

Let the gap carry a uniform fixed charge $\sigma$ per unit area, and first ground both electrodes. Define $S=\sigma/(\varepsilon_1+\varepsilon_2)$. In the upper half-plane take

$$\phi_s=S\left[\operatorname{Re}\sqrt{a^2-(x+iy)^2}-y\right],$$

and continue it evenly below. The root is real on the gap and imaginary on the metal, so $\phi_s=0$ on the electrodes. Far away its real part tends to $y$, so $\phi_s$ decays. The root term has no normal slope on the gap, which leaves $\partial_y\phi_s=\mp S$ just above and below. The jump in normal displacement is $\varepsilon_1S-(-\varepsilon_2S)=\sigma$, as required.

On the gap, $\phi_s=S\sqrt{a^2-x^2}\to S\sqrt{Lr}$. This is again a square root. By superposition,

$$K_{\pm}=\mp\frac{2V}{\pi\sqrt L}+S\sqrt L$$

at the positive and negative edges. Positive charge weakens the singularity at the positive edge and strengthens it at the negative one. Relative to the charge-free amplitude, the shift has size

$$\frac{S\sqrt L}{2V/(\pi\sqrt L)}=\frac{\pi\sigma L}{2(\varepsilon_1+\varepsilon_2)V}.$$

When this equals 1, $K_+=0$: the singularity at the positive edge has been cancelled by a special choice of charge.

A uniform bulk charge density $\rho$ in the lower material is equally harmless to the exponent. The function $-\rho y^2/(2\varepsilon_2)$ below, and zero above, satisfies Poisson's equation. Both it and its normal slope vanish at $y=0$, so it meets every local condition with a bounded field. What remains is a sum of the modes already found, with a shifted $K$. Charge that moves in response to the field, such as a conducting channel at the interface, lies outside this argument.

If the lower crystal has permittivity $\varepsilon_x$ along the interface, perpendicular to the edge, and $\varepsilon_y$ normal to it, use $y'=y\sqrt{\varepsilon_x/\varepsilon_y}$ there. Then

$$\varepsilon_x\phi_{xx}+\varepsilon_y\phi_{yy}=\varepsilon_x(\phi_{xx}+\phi_{y'y'})=0,\qquad
\varepsilon_y\partial_y\phi=\sqrt{\varepsilon_x\varepsilon_y}\,\partial_{y'}\phi .$$

The lower side acts as an isotropic material of permittivity $\sqrt{\varepsilon_x\varepsilon_y}$. The stretch maps the interface and the metal face onto themselves, so the exponent survives. A tilted crystal axis is not covered by this stretch.

## A gallium nitride gap in numbers

Consider a lateral test gap on semi-insulating GaN covered with silicon nitride. Rough typical relative permittivities are 9 and 7. Take $L=10\ \mu$m and $V=200$ V. At $r=50$ nm the edge law gives

$$|E|\simeq\frac{200\ \text{V}}{\pi\sqrt{(10^{-5}\,\text m)(5\times10^{-8}\,\text m)}}=0.90\ \text{MV/cm},$$

against 0.127 MV/cm at mid-gap.

Now let the metal be 50 nm thick with square edges, and the nitride 1 µm thick with air above. The same numerical method, with charge still absent, gives these values of the field component along the interface, in MV/cm:

| $r$ (nm) | ideal | thick metal, finite film |
|---:|---:|---:|
| 10 | 2.01 | 1.39 |
| 50 | 0.90 | 0.80 |
| 200 | 0.45 | 0.42 |

At a square edge the field also has a component normal to the interface. The table leaves it out, so the full magnitude is larger than the values shown for the thick metal. Taken separately, the finite film lowers $K$ by 14 to 15%. Metal thickness lowers the component along the interface at 10 nm by 21%, but raises it by 2.5% at 50 nm and 5% at 200 nm. The cause of the rise is not derived here. The fall at short distance follows from the angular analysis: for $r$ far below the thickness the edge is square, $\cos\pi\lambda=-7/16$, and $\lambda=0.644$. The field then grows only as $r^{-0.356}$. The inverse-square-root law is an intermediate law, valid for distances well above the metal thickness and well below both the film thickness and the gap. In this example the window is narrow and the law is only approached: the local exponent of the field along the interface is about $-0.32$ at 10 nm, $-0.41$ at 50 nm, $-0.48$ between 100 and 200 nm, and $-0.42$ at 500 nm.

The shift due to charge is proportional to its density. At the density assumed next it outweighs both corrections; at a tenth of that density it is smaller than the effect of the film. A net interface charge of $10^{12}$ elementary charges per cm² gives $S=0.113$ MV/cm, so $SL=113$ V and the shift of $K$ is

$$\frac{\pi\times113\ \text V}{2\times200\ \text V}\approx0.89 .$$

In the ideal thin-edge model at 50 nm, this changes the field component along the interface from 0.90 MV/cm to about 1.7 at the negative edge and 0.1 at the positive one. The charge also adds a normal component of size $S$ on each side of the interface. These figures take the nitride as a half-space. Under the 1 µm film with air above, the same charge shifts $K$ by about 1.2 times its charge-free value there, so $K$ at the positive edge has changed sign. A net bulk charge of $10^{15}$ per cm³, filling the GaN to a depth of 4.6 µm with no electrode beneath, shifts $K$ by 41% in the numerical solution.

## Breakdown and tunnelling at the edge

Setting the edge law equal to a critical field $E_c$ gives

$$r_c=\frac{V^2}{\pi^2LE_c^2}=4.5\ \text{nm}\quad\text{for }E_c=3\ \text{MV/cm}.$$

With the thick metal and finite film the component along the interface reaches $E_c$ at about 1.0 nm, and the field magnitude on the GaN side at about 1.4 nm. Neither number is by itself a breakdown prediction. Integrating the edge field gives a potential drop

$$\Delta\phi=\frac{2V}{\pi}\sqrt{\frac rL},$$

which is 2.7 V over the ideal 4.5 nm. That is less than the GaN band gap of roughly 3.4 eV divided by the electron charge, so a carrier starting from rest cannot gain enough energy for pair creation within that length alone.

Tunnelling is more sensitive. For a 1 eV barrier at the negative electrode, the ideal drop reaches 1 V after $L(\pi\times1\,\text V/2V)^2=0.62$ nm. The WKB factor is $e^{-B}$, with

$$B=\frac2\hbar\int\sqrt{2m(\Phi-e\Delta\phi)}\,dr ,$$

where $\Phi$ is the barrier height, $e$ the elementary charge and the path runs along the interface until the root vanishes. For $m=0.2$ electron masses, numerical integration gives $B=1.5$ and a factor of 0.22. With the thick metal and finite film the length along the interface is 3.2 to 3.3 nm, $B=8.7$, and the factor is about $2\times10^{-4}$. At a square edge the potential falls fastest not along the interface but about $40^\circ$ into the GaN; along that ray the length is 2.8 nm, $B=7.5$, and the factor is about $6\times10^{-4}$. The two corrections together therefore change the estimated tunnelling far more than they change the field at 50 nm. These estimates omit interface charge and image-force lowering. They use the band-edge mass up to 1 eV into the gap; a two-band dispersion with a 3.4 eV gap lowers $B$ along the interface from 8.7 to about 8.0 and doubles the factor. They also stretch the model. The ideal length of 0.62 nm is about two GaN lattice constants, the field there is 8 MV/cm, above $E_c$, and $B=1.5$ is too small for WKB to be quantitative. All the nanometre distances assume an edge that is sharp on that scale. The numbers show sensitivity to edge shape and are not leakage predictions. The thermal energy at 450 K is 0.039 eV, small beside the barrier, but the quantity that matters for tunnelling is $kT\,|dB/dE|$, with $E$ the electron energy. Along the interface at the thick edge it is about 0.7, and thermally raised electrons increase the current about 2.5-fold over its zero-temperature value. Temperature does not enter the thin-edge exponent; it enters the square-edge exponent only through the permittivity ratio.

A GaN power transistor can depart from this gap in several ways. Its metal may be thicker than 50 nm, its voltage may be higher, and it may contain a mobile channel, which the model excludes. Its GaN is a layer on a substrate, not the half-space used here, and a conducting substrate can change $K$, as the back plate did above. Both materials were treated as perfect insulators, which holds only for times short against the relaxation time, resistivity times permittivity: about 10 ms for GaN of $10^{10}\ \Omega$ cm. Under steady bias with ohmic leakage, conductivities take the place of the permittivities. The thin-edge exponent is unchanged, but if the GaN conducts far better than the nitride, the thickness and film corrections along the interface vanish and the ideal fields and $B=1.5$ return. Polarization charge in nitrides can be of order $10^{13}$ elementary charges per cm² before compensation, so the net value used here is an assumption with a large effect on $K$. For fixed electrode geometry and fixed charge, a change of passivation permittivity can alter $K$, and it can alter the exponent within the metal thickness. Unless it happens to make $K=0$ at an edge, it cannot change the exponent at a zero-thickness edge. It can shrink the range where the law is seen: with 50 nm metal under a 1 µm film of relative permittivity 100, the local field exponent comes no closer to $-\tfrac12$ than about $-0.42$.
